# Parallel and Series Permittivity of Air-Gap Dielectrics: Their Difference: test program

```python
"""
Result under test: for flat layers of air (fraction f, permittivity 1) and
dielectric (fraction 1-f, relative permittivity k),
    eps_par - eps_ser = f(1-f)(k-1)^2 / (f k + 1 - f),
eps_par: layers along the field; eps_ser: layers crossed by the field.
The independent road is a finite-element solution of div(eps grad phi) = 0,
which knows only the local permittivity and no mixing rule.
Input lengths are in nm; potentials are in V.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Stiffness matrix of a bilinear square element with unit permittivity
SQUARE = np.array([[4, -1, -2, -1], [-1, 4, -1, -2],
                   [-2, -1, 4, -1], [-1, -2, -1, 4]]) / 6.0


def solve_field(eps, fixed, value):
    """Return node potentials and C/(eps0 * length) for 1 V between metals."""
    nx, ny = eps.shape
    node = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    corners = np.stack([node[:-1, :-1], node[1:, :-1],
                        node[1:, 1:], node[:-1, 1:]], axis=-1).reshape(-1, 4)
    data = eps.reshape(-1, 1, 1) * SQUARE
    rows = np.repeat(corners, 4, axis=1).ravel()
    cols = np.tile(corners, (1, 4)).ravel()
    stiff = coo_matrix((data.ravel(), (rows, cols)),
                       shape=(node.size, node.size)).tocsr()
    phi = value.astype(float).ravel().copy()
    free = np.flatnonzero(~fixed.ravel())
    free_rows = stiff[free]
    phi[free] = spsolve(free_rows[:, free].tocsc(), -(free_rows @ phi))
    return phi.reshape(nx + 1, ny + 1), float(phi @ (stiff @ phi))


def plate_solution(profile, crossed):
    """Plane electrodes at the two x ends; profile lists the layers."""
    profile = np.asarray(profile, float)
    if crossed:
        eps = np.tile(profile[:, None], (1, 3))
    else:
        eps = np.tile(profile[None, :], (3, 1))
    nx, ny = eps.shape
    fixed = np.zeros((nx + 1, ny + 1), bool)
    value = np.zeros((nx + 1, ny + 1))
    fixed[[0, -1], :] = True
    value[0, :] = 1.0
    phi, cap = solve_field(eps, fixed, value)
    return cap * nx / ny, phi


def parallel_law(f, k):
    return f + (1 - f) * k


def series_law(f, k):
    return k / (f * k + 1 - f)


def excess_law(f, k):
    return f * (1 - f) * (k - 1) ** 2 / (f * k + 1 - f)


# Symbolic check starting from the boundary conditions on E and D
fs, ks, ea, ed, emean = sp.symbols("f k E_air E_d E_mean", positive=True)
fields = sp.solve([ea - ks * ed, fs * ea + (1 - fs) * ed - emean],
                  [ea, ed], dict=True)[0]
series_symbol = fields[ea] / emean
parallel_symbol = (fs * emean + (1 - fs) * ks * emean) / emean
assert sp.simplify(parallel_symbol - series_symbol - excess_law(fs, ks)) == 0

# Field solutions for shuffled layers, including the equality cases
rng = np.random.default_rng(4)
largest_error = 0.0
for f, k in [(0.2, 2.5), (0.5, 3.9), (0.7, 12.0), (0.4, 1.0),
             (0.0, 3.9), (1.0, 3.9)]:
    air_cells = int(round(20 * f))
    layers = np.array([1.0] * air_cells + [k] * (20 - air_cells))
    rng.shuffle(layers)
    par_field, _ = plate_solution(layers, False)
    ser_field, _ = plate_solution(layers, True)
    errors = [par_field - parallel_law(f, k), ser_field - series_law(f, k),
              par_field - ser_field - excess_law(f, k),
              par_field - ser_field
              - np.var(layers) / (k * np.mean(1 / layers))]
    largest_error = max(largest_error, np.max(np.abs(errors)))
    if 0 < f < 1 and k != 1:
        assert par_field > ser_field
assert largest_error < 1e-9

# Worked example: rough typical values for metal lines in SiO2
k_ox, f_air = 3.9, 0.5
spacing, width, height, voltage = 40.0, 40.0, 80.0, 1.0
eps_par = parallel_law(f_air, k_ox)
eps_ser = series_law(f_air, k_ox)
excess = excess_law(f_air, k_ox)
variance = f_air * (1 - f_air) * (k_ox - 1) ** 2
denominator = f_air * k_ox + 1 - f_air
eps0_aF_um = const.epsilon_0 * 1e18 * 1e-6
cap_unit = eps0_aF_um * height / spacing

# Air fraction of largest excess, found by search on the two averages
search = minimize_scalar(
    lambda f: -((f + (1 - f) * k_ox) - 1 / (f + (1 - f) / k_ox)),
    bounds=(0, 1), method="bounded", options={"xatol": 1e-10})
f_best = 1 / (1 + np.sqrt(k_ox))
excess_best = (np.sqrt(k_ox) - 1) ** 2
assert abs(search.x - f_best) < 1e-5
assert abs(-search.fun - excess_best) < 1e-9

# Fields: 1 V/nm = 10 MV/cm
field_mean = 10 * voltage / spacing
field_air = eps_ser * field_mean
field_ox = field_air / k_ox
gap_layers = np.array([k_ox] * 10 + [1.0] * 20 + [k_ox] * 10)
_, phi_gap = plate_solution(gap_layers, True)
local_field = -np.diff(phi_gap[:, 0]) * 10 * voltage / (spacing / 40)
assert np.allclose(local_field[10:30], field_air, rtol=1e-9)
assert np.allclose(local_field[:10], field_ox, rtol=1e-9)
_, phi_par = plate_solution(gap_layers, False)
assert np.allclose(-np.diff(phi_par, axis=0) * 3, 1.0, rtol=1e-9)
air_drop = field_air / 10 * f_air * spacing


def line_array(layout, step, margin=120.0):
    """C/(eps0*length) per gap in an array of lines at alternating V, 0.
    It includes coupling to more distant lines at the opposite potential.
    The cell runs from mid-line to mid-line, with mirror planes at its sides."""
    nx = int(round((width + spacing) / step))
    ny = int(round((height + 2 * margin) / step))
    xc = (np.arange(nx) + 0.5)[:, None] * step - width / 2
    yc = (np.arange(ny) + 0.5)[None, :] * step - margin
    in_x, in_y = (xc > 0) & (xc < spacing), (yc > 0) & (yc < height)
    if layout == "series":
        void = (abs(xc - spacing / 2) < f_air * spacing / 2) & in_y
    elif layout == "parallel":
        void = in_x & (abs(yc - height / 2) < f_air * height / 2)
    else:
        void = np.zeros((nx, ny), bool)
    eps = np.where(void, 1.0, k_ox)
    xn = np.arange(nx + 1)[:, None] * step - width / 2
    yn = np.arange(ny + 1)[None, :] * step - margin
    level = (yn > -1e-9) & (yn < height + 1e-9)
    left = (xn < 1e-9) & level
    right = (xn > spacing - 1e-9) & level
    return solve_field(eps, left | right, left.astype(float))[1]


array_cap, mesh_change = {}, 0.0
for layout in ("solid", "parallel", "series"):
    coarse = line_array(layout, 2.0)
    array_cap[layout] = line_array(layout, 1.0)
    mesh_change = max(mesh_change, abs(coarse / array_cap[layout] - 1))
domain_change = abs(line_array("series", 2.0, 160.0)
                    / line_array("series", 2.0) - 1)
assert mesh_change < 0.03      # corner singularities slow the convergence
assert domain_change < 0.005
assert array_cap["solid"] > array_cap["parallel"] > array_cap["series"]

# Water film on the two void walls that bound the layers (0.5 nm cells)
film, k_water = 0.5, 80.0
ser_wet_layers = np.array([k_ox] * 20 + [1.0] * 40 + [k_ox] * 20)
ser_wet_layers[[20, 59]] = k_water
par_wet_layers = np.array([k_ox] * 40 + [1.0] * 80 + [k_ox] * 40)
par_wet_layers[[40, 119]] = k_water
ser_wet, _ = plate_solution(ser_wet_layers, True)
par_wet, _ = plate_solution(par_wet_layers, False)
assert abs(par_wet - eps_par - 2 * film / height * (k_water - 1)) < 1e-8
assert abs(1 / ser_wet - 1 / eps_ser
           + 2 * film / spacing * (1 - 1 / k_water)) < 1e-8

# Real air instead of permittivity 1
k_air = 1.0006
real_air_layers = np.where(gap_layers == 1.0, k_air, k_ox)
par_air, _ = plate_solution(real_air_layers, False)
ser_air, _ = plate_solution(real_air_layers, True)


def tunnel_exponent(barrier_eV, mass_ratio):
    """Semiclassical exponent through a straight, tilted barrier."""
    mass = mass_ratio * const.m_e
    length = spacing * 1e-9
    top, end = barrier_eV * const.e, (barrier_eV - voltage) * const.e
    closed = (4 * np.sqrt(2 * mass) * length * (top ** 1.5 - end ** 1.5)
              / (3 * const.hbar * const.e * voltage))
    numeric = quad(lambda u: 2 * length * np.sqrt(
        2 * mass * (top + (end - top) * u)) / const.hbar, 0, 1)[0]
    assert abs(closed / numeric - 1) < 1e-8
    return closed


barrier_air, barrier_ox, mass_ox = 4.5, 3.0, 0.4
exp_air = tunnel_exponent(barrier_air, 1.0)
exp_ox = tunnel_exponent(barrier_ox, mass_ox)
breakdown_ox, ionize_volt = 10.0, 12.0
assert exp_air > 100 and exp_ox > 100
assert voltage < ionize_volt and field_mean < breakdown_ox

print(f"largest error, field solution vs laws: {largest_error:.1e}")
print(f"input k of SiO2 (rough): {k_ox}")
print(f"input air fraction f: {f_air}")
print(f"input spacing, width, height: {spacing}, {width}, {height} nm")
print(f"input voltage: {voltage} V")
print(f"eps_par: {eps_par:.4f}")
print(f"eps_ser: {eps_ser:.4f}")
print(f"variance f(1-f)(k-1)^2: {variance:.4f}")
print(f"denominator fk+1-f: {denominator:.4f}")
print(f"excess from formula: {excess:.4f}")
print(f"ratio eps_par/eps_ser: {eps_par / eps_ser:.4f}")
print(f"air fraction of largest excess: {f_best:.4f}")
print(f"largest excess: {excess_best:.4f}")
print(f"eps0: {eps0_aF_um:.4f} aF/um")
print(f"ideal C, solid oxide: {k_ox * cap_unit:.2f} aF/um")
print(f"ideal C, parallel: {eps_par * cap_unit:.2f} aF/um")
print(f"ideal C, series: {eps_ser * cap_unit:.2f} aF/um")
print(f"ideal C, excess: {excess * cap_unit:.2f} aF/um")
print(f"ideal saving vs solid, parallel: {100*(1-eps_par/k_ox):.1f} %")
print(f"ideal saving vs solid, series: {100*(1-eps_ser/k_ox):.1f} %")
print(f"field in both layers, parallel: {field_mean:.4f} MV/cm")
print(f"field in air, series: {field_air:.4f} MV/cm")
print(f"field in oxide, series: {field_ox:.4f} MV/cm")
print(f"voltage across air, series: {air_drop:.4f} V")
for layout in ("solid", "parallel", "series"):
    print(f"C with edge field, {layout}: "
          f"{array_cap[layout] * eps0_aF_um:.1f} aF/um")
array_excess = (array_cap["parallel"] - array_cap["series"]) * eps0_aF_um
print(f"C with edge field, excess: {array_excess:.1f} aF/um")
for layout in ("parallel", "series"):
    saving = 100 * (1 - array_cap[layout] / array_cap["solid"])
    print(f"saving with edge field, {layout}: {saving:.1f} %")
print(f"largest change, 2 nm to 1 nm mesh: {100 * mesh_change:.2f} %")
print(f"change, margin 120 to 160 nm: {100 * domain_change:.3f} %")
print(f"water film per wall, permittivity: {film} nm, {k_water:.0f}")
print(f"eps_par with water: {par_wet:.4f} ({100*(par_wet/eps_par-1):.1f} %)")
print(f"eps_ser with water: {ser_wet:.4f} ({100*(ser_wet/eps_ser-1):.1f} %)")
print(f"permittivity of real air (rough): {k_air}")
print(f"real-air shift, parallel: {100 * (par_air / eps_par - 1):.4f} %")
print(f"real-air shift, series: {100 * (ser_air / eps_ser - 1):.4f} %")
print(f"oxide breakdown field (rough): {breakdown_ox:.0f} MV/cm")
print(f"largest flat-layer oxide field/breakdown: {100*field_mean/breakdown_ox:.2f} %")
print(f"oxygen ionization voltage (rough): {ionize_volt:.0f} V")
print(f"barriers air, oxide (rough): {barrier_air}, {barrier_ox} eV")
print(f"oxide tunnelling mass (rough): {mass_ox} electron masses")
print(f"tunnelling exponent, air: {exp_air:.0f}")
print(f"tunnelling exponent, oxide: {exp_ox:.0f}")
print("PASS")
```

Running it gives:

```
largest error, field solution vs laws: 7.9e-14
input k of SiO2 (rough): 3.9
input air fraction f: 0.5
input spacing, width, height: 40.0, 40.0, 80.0 nm
input voltage: 1.0 V
eps_par: 2.4500
eps_ser: 1.5918
variance f(1-f)(k-1)^2: 2.1025
denominator fk+1-f: 2.4500
excess from formula: 0.8582
ratio eps_par/eps_ser: 1.5391
air fraction of largest excess: 0.3362
largest excess: 0.9503
eps0: 8.8542 aF/um
ideal C, solid oxide: 69.06 aF/um
ideal C, parallel: 43.39 aF/um
ideal C, series: 28.19 aF/um
ideal C, excess: 15.20 aF/um
ideal saving vs solid, parallel: 37.2 %
ideal saving vs solid, series: 59.2 %
field in both layers, parallel: 0.2500 MV/cm
field in air, series: 0.3980 MV/cm
field in oxide, series: 0.1020 MV/cm
voltage across air, series: 0.7959 V
C with edge field, solid: 105.4 aF/um
C with edge field, parallel: 79.7 aF/um
C with edge field, series: 67.4 aF/um
C with edge field, excess: 12.3 aF/um
saving with edge field, parallel: 24.4 %
saving with edge field, series: 36.0 %
largest change, 2 nm to 1 nm mesh: 0.15 %
change, margin 120 to 160 nm: 0.008 %
water film per wall, permittivity: 0.5 nm, 80
eps_par with water: 3.4375 (40.3 %)
eps_ser with water: 1.6570 (4.1 %)
permittivity of real air (rough): 1.0006
real-air shift, parallel: 0.0122 %
real-air shift, series: 0.0477 %
oxide breakdown field (rough): 10 MV/cm
largest flat-layer oxide field/breakdown: 2.50 %
oxygen ionization voltage (rough): 12 V
barriers air, oxide (rough): 4.5, 3.0 eV
oxide tunnelling mass (rough): 0.4 electron masses
tunnelling exponent, air: 819
tunnelling exponent, oxide: 409
PASS
```
